Proper and improper e31 of wurtzite: the dilution of polarisation charge

**Theorem.** Let P be the polarisation of a wurtzite crystal along +c, A the area of its basal cell, and Q = A P the polarisation charge per basal cell. Let ε1 and ε2 be the strains along two perpendicular basal axes and ε3 the strain along c. Define

e31(imp) = ∂P/∂ε1,  e31(prop) = (1/A) ∂Q/∂ε1,

at fixed ε2 and ε3, and e33(imp), e33(prop) in the same way with ε3. Then, at zero strain,

e31(imp) = e31(prop) − P,  (1)
e33(imp) = e33(prop).  (2)

In (1), P must be taken on the same branch, and from the same reference, as the polarisation that is differentiated. "Spontaneous polarisation" may mean a large number or a small one, depending on the reference, and each has its own e31(imp).

**Assumptions.** The crystal stays insulating along the strain path, and the macroscopic field is zero. The strain is small, uniform and free of shear and rotation. The internal coordinate u, which is the axial bond length divided by c, may follow the strain smoothly. The direction +c runs from cation to anion along the axial bond. The algebra is in atomic units, so charges count in units of e.

**Lemma 1 (cell charge).** Let core j have charge Z_j and height τ_j, and let each doubly filled Wannier function n have its centre at height x_n, all heights being fractions of c. Then P = Q/A with

Q = Σ_j Z_j τ_j − 2 Σ_n x_n,  (3)

and Q is defined up to an integer.

Proof. The dipole of one neutral cell along c is c Q, and its volume is A c. The ratio is Q/A. The cell may equally be built with a core taken one period higher, which adds Z_j to Q, or with a Wannier function one period higher, which subtracts 2. Both are integers. ∎

A branch is one such choice, followed continuously under strain. In the ionic limit all eight valence electrons of a pair sit on the anion. The charges are then +3 at heights 0 and 1/2, and −3 at u and u − 1/2, so

Q = 3(0 + 1/2) − 3(2u − 1/2) = 6(1/2 − u).  (4)

This branch vanishes for the flat hexagonal crystal, u = 1/2, where cations and anions share a plane. Its P is called the formal polarisation below.

**Lemma 2 (boundary charge).** At a coherent basal interface between two such insulators, the macroscopic bound charge per area is

σ = P(lower) − P(upper) + N/A,  (5)

where A is the common cell area and N is the net charge of the interface region per basal cell, set by its atoms and the filling of its states. N stays fixed under strain while the interface is insulating. It is then an integer if the interface repeats with the basal cell, and may be a fraction if the repeat cell is larger: a 2×2 reconstruction allows quarters. N = 0 if the charge can be divided into neutral cells, of the kind used in (3), right through the interface.

Proof. Weight the charge with a window W(z). It rises linearly from 0 to 1 over one period c deep in the lower crystal, equals 1 across the interface, and falls linearly to 0 over one period deep in the upper crystal. The weighted sum is the integral of the macroscopically averaged charge.

Consider a charge q at height z in its cell, together with its copies at z + nc in the lower crystal. The slope of W is 1/c on an interval of length c and zero elsewhere nearby, so exactly one copy lies on the ramp, and the slope of Σ_n W(z + nc) is 1/c for every z. The sum is therefore z/c plus a constant. The constant drops out because each cell is neutral, and what remains is Σ q z/c = Q(lower). Since the sum is linear in z, a spread-out Wannier function counts through its centre alone. The falling ramp has slope −1/c and gives −Q(upper). Cells near the interface may be distorted, but W = 1 there, so they contribute only their net charge: zero, or N in total. Division by A gives (5). ∎

**Lemma 3 (meaning of the proper coefficient).** If a crystal between shorted plates is strained, the charge that passes through the wire, per cell of the face, is dQ.

Proof. With vacuum as the upper medium, (5) gives the top face a bound charge Q + N per cell. Zero field requires the plate to carry −(Q + N). N stays fixed as long as the face is insulating, so the plate charge changes by −dQ, and this charge leaves through the wire. ∎

**Proof of the theorem.** The strained area is A(1 + ε1)(1 + ε2), so at zero strain ∂A/∂ε1 = A and ∂A/∂ε3 = 0. The quotient rule applied to P = Q/A gives

∂P/∂ε1 = (1/A) ∂Q/∂ε1 − (Q/A²) ∂A/∂ε1 = e31(prop) − P,

which is (1). For ε3 the second term is absent, which is (2). ∎

**Remark 1 (what is diluted).** Suppose that the charges keep their heights while the basal plane is stretched. Then dQ = 0, no current flows, and e31(imp) = −P. The same face charge is spread over a larger area. The dilution is one of area and not of volume: under axial strain at fixed Q, the cell dipole c Q and the volume A c grow together, and P does not change.

**Remark 2 (two equal strains).** To first order a basal strain changes P by αε1 + βε2 + γε12. Take axis 1 in a mirror plane that contains c. This mirror reverses ε12, so γ = 0. Rotating a unit strain along axis 1 by 120° gives ε1 = 1/4 and ε2 = 3/4, besides a shear. The threefold symmetry then requires α = α/4 + 3β/4, hence α = β. The change is α(ε1 + ε2), and this sum is the same for every pair of perpendicular basal axes, so the result holds for all of them. For ε1 = ε2 = ε the change is therefore

dP/dε = 2 e31(imp) = 2 e31(prop) − 2P.  (6)

**Remark 3 (change of branch).** Replacing Q by Q + n shifts P by n/A and e31(imp) by −n/A. The proper coefficient is unchanged, because n does not depend on strain. The value of e31(imp) therefore has no meaning until its branch is named, whereas e33(imp) is the same on every branch, by (2).

**Remark 4 (zinc blende as reference).** Take zinc blende along [111], with three cation layers at 0, 1/3 and 2/3 of the cell height. The anions lie at 1/4, 7/12 and −1/12. The ionic count is

Q = 3(0 + 1/3 + 2/3) − 3(1/4 + 7/12 − 1/12) = 3 − 9/4 = 3/4.

Bonding does not alter this, provided that the crystal is connected to the ionic limit without closing the gap. The summed shift of the Wannier centres from the anions is a vector defined up to a lattice vector. Tetrahedral symmetry allows it only isolated values, so it cannot change continuously and keeps its ionic value, zero. Symmetry alone is not enough: a crystal with cation s and anion p states filled, in place of anion s and p, has the same symmetry and gives Q = 1/4 up to an integer. Now define P_z = (Q − 3/4)/A, with the number 3/4 held fixed under strain. The proof of the theorem holds with Q − 3/4 in place of Q, so

e31(imp, z) = e31(prop) − P_z.  (7)

At a coherent interface the term 3/(4A) is the same on both sides and cancels in (5). Both conventions then give the same σ to first order in the strain, provided that each is used with its own improper coefficient.

**Lemma 4 (the current from perturbation theory).** Take an orthogonal localised basis in which the height operator τ is diagonal. Let H(θ) be the Hamiltonian at axial phase angle θ, periodic in 2π, with filled states n, empty states m and energies E. For a strain λ,

dQ/dλ = Σ_j Z_j dτ_j/dλ − 2 dX/dλ,  (8)

dX/dλ = ⟨ Σ_nm { −2 Im[(∂λH)_nm (∂θH)_mn]/(E_n − E_m)² + 2 Re[τ_nm (∂λH)_mn]/(E_n − E_m) } + Σ_n (∂λτ)_nn ⟩,

where X = Σ_n x_n and the outer brackets are the mean over all wave vectors.

Proof. The cell-periodic state is exp(−iθτ)|n⟩, so its Berry connection gives

X = ⟨ Σ_n i⟨n|∂θn⟩ + Σ_n ⟨n|τ|n⟩ ⟩.

For the first term,

∂λ(i⟨n|∂θn⟩) = ∂θ(i⟨n|∂λn⟩) − 2 Im⟨∂λn|∂θn⟩.

The total θ derivative averages to zero, because the states can be chosen periodic in θ. The second term of X yields 2 Re⟨n|τ|∂λn⟩ + ⟨n|∂λτ|n⟩. First-order perturbation theory gives ⟨m|∂λn⟩ = (∂λH)_mn/(E_n − E_m), and likewise for θ. Insertion gives the stated sums over empty states.

The parts of |∂λn⟩ and |∂θn⟩ inside the filled space form anti-Hermitian matrices a and b. They enter the first term through Im Tr(ab), which is zero because the trace of a product of two anti-Hermitian matrices is real. They enter the second through Tr[τ(a + a†)], which is zero because a† = −a. ∎

Equation (8) gives the proper coefficient without reference to P or its branch, so it can test (1) independently.

**Worked example: a barrier on GaN**

The model is an sp3 tight-binding crystal with nearest-neighbour hoppings that scale as the inverse square of the bond length. The lattice parameters are round numbers close to those of GaN and of an AlGaN barrier with roughly 30 to 40 % aluminium. The hoppings and atomic levels are also round numbers, but they are not fitted to these materials. For the GaN-like crystal a = 3.19 Å, c = 5.19 Å and u = 0.377. For the barrier a = 3.16 Å, c = 5.12 Å and u = 0.379. In both, u changes by 0.08(ε1 + ε2) − 0.16 ε3. One electron per Å² is 1602 µC/cm².

The GaN-like crystal has Q = 0.7424 and A = 8.813 Å², hence P = 135.0 µC/cm². The branch is that of (4). When the anion levels are lowered in steps, up to 1000 eV, the gap stays open at each step and Q goes to 0.7380 = 6(0.5 − 0.377).

The current formula (8) gives e31(prop) = −17.4 µC/cm², and (1) predicts

e31(imp) = −17.4 − 135.0 = −152.4 µC/cm².

Differentiating P numerically gives −152.4 µC/cm², both for equal biaxial strain (halved) and for strain on one axis. For e33 the current and the derivative of P both give 33.0 µC/cm². If one anion is counted a cell higher, Q falls by 3 and P becomes −410.4 µC/cm². The improper coefficient is then +393.0 µC/cm²: even its sign depends on the branch. For an ionic crystal with fixed heights, P = 134.2 and e31(imp) = −134.2 µC/cm², the pure dilution of Remark 1.

The proper coefficient is itself a difference. By (4), the motion of u in a purely ionic crystal would give −6 × 0.08 × 1602/8.813 = −87 µC/cm². The remaining +70 µC/cm² is the shift of the electrons relative to the anions.

The barrier has P = 136.11, e31(prop) = −19.72, e31(imp) = −155.83 and e33 = 35.83 µC/cm². Grown coherently on the GaN-like crystal, it is stretched by ε1 = 0.949 %, and a rough elastic ratio gives ε3 = −0.475 %. To first order its polarisation becomes

136.11 − 2(155.83)(0.00949) − 35.83(0.00475) = 136.11 − 2.96 − 0.17 = 132.98 µC/cm²,

so σ = 134.98 − 132.98 = 2.00 µC/cm². Counting the charge from the site populations of a superlattice with six cells of each crystal gives 1.95 µC/cm², or 1.2 × 10¹³ cm⁻². This agrees with (5) for N = 0.

The difference of 0.05 µC/cm² is of second order. Keeping the area factor whole,

P(upper) = [P0 + 2 e31(prop) ε1 + e33 ε3]/(1 + ε1)² = (136.11 − 0.37 − 0.17)/1.0191 = 133.03 µC/cm²,

which restores σ = 1.95 µC/cm².

Two mixtures of conventions fail. The formal P with the proper e31 omits the dilution, an error of 2ε1P = 2.58 µC/cm², and gives σ = −0.59 µC/cm²: the wrong sign. In the zinc-blende convention P_z is −1.38 µC/cm² for the GaN-like crystal and −2.85 µC/cm² for the barrier, and (7) gives the barrier e31(imp, z) = −16.9 µC/cm². This consistent set yields σ = 1.96 µC/cm². Combining P_z with the formal improper coefficient, −155.83, yields 4.60 µC/cm² instead. Combining P_z with the proper coefficient gives 2.02 µC/cm², about 3 % above the counted charge. The omitted term is 2ε1P_z, which is small here because P_z is small.

**The model beside real barriers.** The formal polarisation of about 135 µC/cm² is close to what first-principles calculations give for GaN, roughly 130 µC/cm². The proper coefficients are far from typical: calculated values for GaN are roughly −50 µC/cm² for e31 and up to about 100 µC/cm² for e33, some three times larger. The model gap of 7.4 eV is about twice that of GaN. The model has no self-consistent charge and no dipoles within an atom. Its σ therefore illustrates the law and does not predict the charge of a real barrier.

Real barriers are in general not at zero field. With a rough relative permittivity of 10, no screening and no field in the GaN, the model's σ produces a field of 2.2 MV/cm in the barrier, below a rough breakdown field of 4 MV/cm. The field is proportional to σ, and the model's σ is small. With e31(prop) = −50 and e33 = 100 µC/cm² in the piezoelectric part, σ would be about 2.8 µC/cm² and the field 3.2 MV/cm. A real barrier with 40 % aluminium has σ of roughly 3 to 4 µC/cm², and its unscreened field is comparable to the breakdown field. In a periodic stack the two layers share the field, and the barrier has less. At the model's field the potential drop would reach a rough gap of 4 eV over 18 nm, so a thicker barrier could not remain unscreened; for a real σ this bound is nearer 10 nm. It is only an upper bound: in real stacks a drop of order 1 eV already transfers charge from surface states to the interface, so screening begins at a few nanometres. The ordinary dielectric response is contained in the permittivity. The converse piezoelectric effect changes P by about 0.007 µC/cm² with the model's e33, and by about 0.06 µC/cm² if e33 is 100 µC/cm², since at fixed field it grows as the square. Both values are for 2.2 MV/cm and scale with the field.

With the model's formal improper coefficients, heating by 200 K changes σ by at most about 0.13 µC/cm², for rough mismatches of 10⁻⁶ K⁻¹ in thermal expansion and 3 µC/(m² K) in the temperature derivative of the formal polarisation. Losing a tenth of the strain removes about 0.05 µC/cm², or 3 % of σ, and roughly 2.6 times as much if e31(prop) is −50 and e33 is 100 µC/cm². That estimate covers only the piezoelectric part. Relaxation through misfit dislocations also makes the two cell areas unequal, and then neither (5) nor the cancellation in Remark 4 applies as it stands. The numerical output lists the rough inputs of these estimates.

Values computed for the example and the checks

```
GaN-like inputs: a 3.19 angstrom, c 5.19 angstrom, u 0.377
GaN-like basal cell area: 8.813 angstrom^2
GaN-like model gap: 7.38 eV
GaN-like charge per cell Q: 0.7424 e
GaN-like formal polarisation P: 134.98 uC/cm2
GaN-like e31 proper, from current: -17.43 uC/cm2
GaN-like e31 improper, from dP: -152.40 uC/cm2
GaN-like e33 from current: 32.97 uC/cm2
GaN-like e33 from dP: 32.97 uC/cm2
barrier inputs: a 3.16 angstrom, c 5.12 angstrom, u 0.379
barrier basal cell area: 8.648 angstrom^2
barrier model gap: 7.79 eV
barrier charge per cell Q: 0.7346 e
barrier formal polarisation P: 136.11 uC/cm2
barrier e31 proper, from current: -19.72 uC/cm2
barrier e31 improper, from dP: -155.83 uC/cm2
barrier e33 from current: 35.83 uC/cm2
barrier e33 from dP: 35.83 uC/cm2
GaN-like e31 improper, strain on one axis: -152.40 uC/cm2
GaN-like Q in the ionic limit: 0.7380 e
other branch, P: -410.43 uC/cm2
other branch, e31 improper: 393.01 uC/cm2
rigid ions, P: 134.17 uC/cm2
rigid ions, e31 improper: -134.15 uC/cm2
zinc blende charge per cell: 0.7500 e
GaN-like P from zinc blende: -1.38 uC/cm2
GaN-like e31 improper, that reference: -16.05 uC/cm2
barrier P from zinc blende: -2.85 uC/cm2
barrier e31 improper, that reference: -16.88 uC/cm2
barrier in-plane strain: 0.949 %
barrier axial strain: -0.475 %
interface charge, counted in superlattice: 1.952 uC/cm2
same, difference of Berry-phase P: 1.952 uC/cm2
formal P, improper e31, first order: 1.998 uC/cm2
formal P, proper e31, whole area factor: 1.951 uC/cm2
zinc-blende P with its own improper e31: 1.961 uC/cm2
FAULTY formal P with proper e31: -0.586 uC/cm2
SLIGHTLY OFF zinc-blende P with proper e31: 2.015 uC/cm2
FAULTY zinc-blende P with formal improper e31: 4.599 uC/cm2
counted charge as sheet density: 1.218e+13 cm^-2
rough inputs: permittivity 10, C33 400 GPa, gap 4 eV
rough inputs: heating 200 K, expansion mismatch 1e-06 1/K, pyroelectric mismatch 3 uC/(m2 K)
second-order strain, counted minus first order: -0.046 uC/cm2
converse piezoelectric change of P, at most: 0.007 uC/cm2
heating in use, at most: 0.126 uC/cm2
loss of a tenth of the strain: 0.054 uC/cm2
unscreened field: 2.20 MV/cm (rough breakdown 4 MV/cm)
thickness where its drop equals the gap: 18.1 nm
```
